Gibbs minimisation for a silicon-hydrogen-chlorine vapour with element multipliers

**Two symmetries and the form of the answer**

Let every silicon, hydrogen and chlorine atom be given an arbitrary extra energy c_e. A closed vapour holds fixed amounts b_e of the elements, so its Gibbs energy shifts by the constant Σ_e c_e b_e, whatever molecules the atoms form. The equilibrium composition cannot change. It can therefore depend on the standard chemical potentials g_i only through combinations that are blind to the shift

g_i → g_i + Σ_e c_e A_ei,

where A_ei is the number of atoms e in molecule i. These combinations are Σ_i ν_i g_i with Σ_i A_ei ν_i = 0, the standard free-energy changes of balanced reactions. A second symmetry is scaling: doubling all b_e at fixed temperature T and pressure P doubles every amount and leaves the mole fractions alone.

Both symmetries are met if, at equilibrium, the chemical potential of a molecule is a sum of one intensive number per atom:

μ_i = Σ_e λ_e A_ei.

The minimisation below proves this form and gives a way to compute λ_e. All chemical potentials, and λ_e, are in units of RT. G denotes the Gibbs energy divided by RT, so it is measured in mol.

**The function to be minimised**

For M_i molecules of an ideal gas with single-molecule partition function Q_i, μ_i = −ln(Q_i/M_i). Each species obeys V/M_i = kT/(x_i P), with x_i its mole fraction. Hence

Q_i/M_i = (Q_i/V) kT/(x_i P).

Take out the electronic energy E_i and define q_i as (Q_i/V)kT/P0 with energies counted from the minimum of the potential. With P0 = 1 bar,

μ_i = g_i + p + ln x_i,  g_i = E_i/kT − ln q_i,  p = ln(P/P0).

For rigid rotors and harmonic vibrations q_i is a product of

translation: (2πm kT/h²)^(3/2) kT/P0
rotation, linear: 8π²I kT/(σh²)
rotation, non-linear: (√π/σ) Π_k (8π²I_k kT/h²)^(1/2)
vibration: Π_k exp(−y_k/2)/[1 − exp(−y_k)],  y_k = ħω_k/kT

and the electronic degeneracy, which is 1 for the eight main species used below: H2, HCl, SiCl4, SiHCl3, SiH2Cl2, SiH3Cl, SiH4 and SiCl2. Here m is the mass, I a moment of inertia and σ the symmetry number.

With amounts n_i and N = Σ_i n_i, the function is

G = Σ_i n_i [g_i + p + ln(n_i/N)],  subject to Σ_i A_ei n_i = b_e.

Its derivative is

∂G/∂n_j = g_j + p + ln(n_j/N) + Σ_i n_i(δ_ij/n_i − 1/N).

The last sum is 1 − 1 = 0, so the derivative is μ_j.

**Why there is one minimum, and what holds there**

Differentiating again, for any change v of the amounts,

vᵀG″v = Σ_i v_i²/n_i − (Σ_i v_i)²/N.

Write v_i = (v_i/√n_i)√n_i. The Cauchy–Schwarz inequality gives (Σ v_i)² ≤ N Σ v_i²/n_i, so the curvature is not negative. It vanishes only for v = c n. Such a change alters the element amounts by c b_e, which is forbidden unless c = 0. G is therefore strictly convex along allowed changes.

A minimum exists because every molecule contains atoms, which bounds all n_i. Suppose it had some n_i = 0 while a strictly positive allowed composition n* exists. Moving towards n* changes G at the rate Σ_i (n*_i − n_i)μ_i. For the absent species μ_i → −∞ with a positive coefficient, so G would fall. The minimum is therefore unique and has every species present.

At this minimum Σ_i v_i μ_i = 0 for every v with Av = 0. A vector orthogonal to the whole null space of A is a combination of its rows, hence μ_i = Σ_e λ_e A_ei. If the rows are independent, the λ_e are unique. For any balanced reaction

Σ_i ν_i μ_i = Σ_e λ_e Σ_i A_ei ν_i = 0.

Conversely, if a complete set of independent reactions has zero free-energy change, μ is orthogonal to every allowed change. Convexity then gives G(n′) ≥ G(n) + Σ μ_i(n′_i − n_i) = G(n), so n is the minimum. With eight species and three independent elements there are 8 − 3 = 5 such reactions.

The multipliers have a direct meaning. Since G = Σ n_i μ_i,

G_min = Σ_e λ_e b_e,

and for a small change of supply dG_min = Σ μ_i dn_i = Σ λ_e db_e. Thus λ_e is the chemical potential of element e in the vapour, relative to the chosen energy zero.

**The iteration**

Let n_i and N be current estimates, with N allowed to differ from Σ n_i until convergence. Seek changes δ_i of ln n_i and δ_N of ln N. The equilibrium condition is linear in logarithms, μ_i + δ_i − δ_N = Σ_e λ_e A_ei, so

δ_i = δ_N + Σ_e λ_e A_ei − μ_i.

The balances are linearised as Σ A_ei n_i(1 + δ_i) = b_e and Σ n_i(1 + δ_i) = N(1 + δ_N). Insert δ_i and define

H_ef = Σ_i A_ei A_fi n_i,  a_e = Σ_i A_ei n_i,  S = Σ_i n_i.

The result is

Σ_f H_ef λ_f + a_e δ_N = b_e − a_e + Σ_i A_ei n_i μ_i
Σ_e a_e λ_e + (S − N) δ_N = N − S + Σ_i n_i μ_i.

For three elements this is a 4 × 4 system. It returns the full λ_e, not an increment.

```
input A, b, g, p, positive n;  N = sum(n)
repeat
    mu_i = g_i + p + ln n_i - ln N
    build H, a, S and the right-hand sides
    scale row and column e by 1/sqrt(H_ee)
    scale the last row and column by 1/sqrt(N)
    solve for lambda and delta_N; undo the scaling
    delta_i = delta_N + sum_e lambda_e A_ei - mu_i
    s = max(5 |delta_N|, max_i |delta_i|)
    t = 1 if s <= 2, otherwise 2/s
    ln n_i += t delta_i;   ln N += t delta_N
until s < 1e-9
if the iteration limit is reached: report failure
```

For m species and r elements, one iteration costs of order m r² operations to build H and r³ to solve. The number of reactions does not enter the size of the linear system.

**Stability and failure modes**

Logarithmic variables keep all amounts positive. They give trace species good relative accuracy when the major species alone fix all λ_e. When a trace amount is fixed by near-cancellation in an element balance, rounding limits it. For H2, HCl, SiCl4 and SiHCl3 with a feed of 1 mol SiCl4 and 20 mol H2, double precision gives HCl a relative error of 10⁻⁴ if Δg = 50 for SiCl4 + H2 → SiHCl3 + HCl, and of order 1 if Δg = 70; from most starts the test s < 10⁻⁹ is not met within 300 steps, and for Δg = 50 it can be met while the error in HCl remains. The damping limits a change of ln n_i to 2 and of ln N to 0.4. It is a safeguard, not a proof of convergence from every start, because G need not fall at each step.

If the rows of A are independent, H is positive definite. Eliminating λ leaves the pivot S − N − aᵀH⁻¹a for δ_N. At convergence S = N and the pivot is negative, so the system is regular. Away from convergence, S > N could in principle make it vanish; resetting N to S before solving removes that case. In 150 random starts for the worked case below, the pivot stayed under −0.7 N.

An element with b_e = 0 must be deleted together with all species that contain it, since no strictly positive composition exists. The same can happen with all b_e positive. For a feed of SiCl4 and HCl only, the count Cl − H − 4 Si is zero for these two species and negative for the other six, so those six must be absent; the linear system then becomes singular. Adding a chlorine-rich species such as Cl2 restores a strictly positive composition, and for 1 mol each of SiCl4 and HCl at 1400 K the iteration then converges. When Cl2 is itself a trace, the cancellation described above returns: at 600 K, with about 3 × 10⁻⁹ mol Cl2, most starts do not meet the test s < 10⁻⁹ within 300 steps, and at 300 K the iteration fails, usually because the system is again singular in double precision. Removing the six species is not enough: two species leave the three rows dependent, so one row must be removed as well. Elements that occur in one fixed ratio in all species give dependent rows, and one row must be removed.

Total electronic energies divided by kT are very large. It is better to use the freedom of the energy zeros once, before iterating, so that g = 0 for H2, HCl and SiCl4. The other g_i are then standard free energies of formation from these three species. In the worked case, energies of the unshifted size still converge, in about seven to eleven steps depending on rounding, but ln n_i then carries rounding errors of typically a few times 10⁻¹⁰ and up to about 10⁻⁹.

**Worked case: trichlorosilane in hydrogen**

The feed is 1 mol SiHCl3 and 20 mol H2 at 1400 K and 760 Torr, so b = 1, 41 and 3 mol for Si, H and Cl, and RT = 11.640 kJ/mol.

The electronic energies are frozen-core MP2/def2-SVP values with an additive def2-TZVP correction. The larger basis shifts the replacement of one H by Cl, with HCl consumed and H2 released, by −22.6 kJ/mol. This shift is the mean of the two replacements from SiH4 to SiH2Cl2, and is applied k times to SiH(4−k)Cl(k). SiCl2 receives two such shifts and a further −7.8 kJ/mol, found for SiH2Cl2 → SiCl2 + H2. For SiH3Cl, a direct calculation of the shift differs from the additive one by −1.0 kJ/mol. The use for SiHCl3 and SiCl4 is an extrapolation, and for SiCl4 it overshoots: a direct MP2/def2-TZVP calculation raises the energy of SiCl4 + H2 → SiCl2 + 2 HCl by 29 kJ/mol over def2-SVP, against 37 from the additive scheme. The difference of about 8 kJ/mol is a factor of 2 in the equilibrium constant at 1400 K. The energies are density-fitted, and a different fitting basis moves the two reaction energies used below by up to 1 kJ/mol.

Geometries are rough typical ones: tetrahedral silanes with Si–H 1.48 Å and Si–Cl 2.03 Å, and SiCl2 with 2.08 Å and 101°; H2 has 0.74 Å and HCl 1.28 Å. Relaxing the bond lengths at the MP2/def2-SVP level lowers SiCl4 by about 0.1 kJ/mol and H2 by 0.3 kJ/mol; the angles have not been relaxed. Vibrations follow from a valence force field with rounded constants: 280 N/m for Si–H, 300 N/m for Si–Cl in silanes, 240 N/m in SiCl2, 515 N/m in HCl, 575 N/m in H2 and 18 N/m for bends.

Consider

SiCl4 + H2 → SiHCl3 + HCl.

The energies give ΔE = −2128.238847 + 2128.272812 = 0.033965 hartree, or 89.2 kJ/mol, which is 7.661 RT. The partition functions give Δln q = 64.379 − 61.227 = 3.152. Hence Δg = 7.661 − 3.152 = 4.509, a standard free-energy change of 52.5 kJ/mol.

The minimisation gives mole fractions 0.9412 for H2, 0.01216 for HCl, 0.01218 for SiCl4 and 0.01038 for SiHCl3. The reaction quotient is

Q = 0.01216 × 0.01038/(0.9412 × 0.01218) = 0.0110,

and ln Q = −4.509. The two parts cancel. Pressure drops out because the number of molecules is unchanged.

It does not drop out of

SiCl4 + H2 → SiCl2 + 2 HCl.

Two molecules become three, so Q contains one factor P/P0 = 1.013. With x = 0.02162 for SiCl2,

Q = 0.01216² × 0.02162 × 1.013/(0.9412 × 0.01218) = 2.83 × 10⁻⁴.

Thus ln Q = −8.171, against Δg = +8.171. The standard change is 95.1 kJ/mol, but the actual change is zero. For all five independent reactions, differentiating G along the reaction gives magnitudes below 10⁻¹³ kJ/mol.

A solution of the mass-action equations and element ratios, without multipliers, agrees to 3 × 10⁻¹⁴ in ln x. The Newton iteration took seven steps. Its last four values of s were 3.7 × 10⁻², 3.3 × 10⁻⁴, 2.7 × 10⁻⁸ and 1.8 × 10⁻¹⁴; the first three show the squaring of the error expected of Newton's method.

The multipliers are 13.0952, −0.02369 and −4.3725 for Si, H and Cl. Their weighted sum, 13.095 − 0.971 − 13.118, reproduces G_min = −0.994 mol. The sign of an individual λ_e has no absolute meaning, since it depends on the energy zeros.

**Reading the composition**

Silicon-bearing molecules make up 0.0466 of the gas. Of the silicon, 46% is in SiCl2, 26% in SiCl4, 22% in SiHCl3 and 5% in SiH2Cl2. At the same feed and pressure, the SiCl2 fraction is 3.9 × 10⁻⁴ at 1000 K and 6.7 × 10⁻³ at 1200 K.

The rise can be turned into a reaction enthalpy. Between 1000 and 1400 K, x(SiCl2)x(HCl)²/x(SiCl4) grows by a factor 1.02 × 10⁵. Neglecting the small change in the H2 fraction, the van 't Hoff relation gives

ΔH ≈ R ln(1.02 × 10⁵)/(1/1000 K − 1/1400 K) ≈ 336 kJ/mol.

This is the enthalpy of the model; tabulated formation enthalpies give about 295 kJ/mol at 1200 K. The reaction is strongly endothermic, so its equilibrium constant rises steeply with temperature. At 1400 K its standard free-energy change is still positive; the small mole fractions in Q, above all that of HCl, which enters squared, balance it.

Extreme dilution is a different limit. Zero free-energy change for SiCl2 + 3 H2 → SiH4 + 2 HCl gives

x(SiH4)/x(SiCl2) = exp(8.171 − 23.481) (P/P0) x(H2)³/x(HCl)².

In the worked case this ratio is 1.3 × 10⁻³. As hydrogen is added at fixed T and P, x(HCl) tends to zero and the ratio grows without limit. With x(H2) near 1, silane overtakes SiCl2 when x(HCl) falls below about 5 × 10⁻⁴. This holds for the eight-species vapour model without solid silicon.

**Species left out**

The multipliers also predict a species s that was not included:

x_s = (P0/P) exp(Σ_e λ_e A_es − g_s).

This is accurate while s takes too little of any element to alter the λ_e. It gives 3.8 × 10⁻⁵ for H and 2.53 × 10⁻⁵ for SiCl3. Including both in a new minimisation changes these predictions by less than 0.1%. The basis correction does not cover the bond breaking that forms these radicals, so agreement tests the multiplier formula and not their energies. For H the error is large: MP2/def2-SVP binds H2 by 411 kJ/mol and CCSD/cc-pVQZ by 457, which lowers x(H) by a factor of 7, to about 5 × 10⁻⁶. The value for SiCl3 has not been examined in a larger basis; the analogous reaction SiH4 → SiH3 + ½ H2 rises by about 1 kJ/mol on going to MP2/def2-TZVP or to CCSD(T)/def2-SVP, a change of about 10% in the mole fraction, so its three digits are not converged, and tabulated data for SiCl3 give a far larger fraction (see the last section). Other radicals, the silylenes SiH2 and SiHCl, and disilanes have not been examined.

**Solid silicon and the real process**

An important omission is the solid. Its chemical potential μ_s is estimated from the computed energies of SiH4 and H2, a rough silane formation enthalpy of 40 kJ/mol at 0 K, and a Debye solid with a rough characteristic temperature of 640 K. The saturation ratio is

exp(λ_Si − μ_s) ≈ 12.

The homogeneous vapour is therefore supersaturated in this model. To admit the solid, reduce b_Si in the vapour at fixed H and Cl until λ_Si = μ_s. Because G_min is convex in b, λ_Si cannot fall as b_Si rises, so a bracketed root search is suitable. It deposits about 25% of the silicon. Both numbers depend on the two rough inputs. Tabulated heat capacities put the solid 3.2 kJ/mol below the Debye value at 1400 K, and the tabulated silane enthalpy at 0 K is 43.9 kJ/mol; together these raise the ratio to 23 and the deposit to 31%.

The temperature, pressure and feed are roughly those of silicon epitaxy from trichlorosilane, where a solid surface is present and the gas flows through temperature gradients. The closed, uniform vapour is thus a reference state. Admitting the solid lowers the silicon left in the gas from 1 to about 0.75 mol; a growth rate would also need transport and surface kinetics.

**How far to trust the numbers**

Errors in reaction energies enter exponentially. At 1400 K an error of 5 kJ/mol changes an equilibrium constant by exp(5/11.64) ≈ 1.5. Without the basis correction, the SiCl4 fraction is 0.0041 instead of 0.0122, HCl is 0.032 instead of 0.012, and the estimated deposit is 83% instead of 25%. The deposit is therefore only a rough estimate. Remaining basis and correlation errors are not bounded by this comparison, and they are much larger than 5 kJ/mol. The JANAF formation enthalpies at 298 K are −662.8 kJ/mol for SiCl4, −496.2 for SiHCl3, −168.6 for SiCl2 and −92.3 for HCl. With measured frequencies they give standard free-energy changes at 1400 K of about 30 and 54 kJ/mol for the two reactions above, not 52.5 and 95.1, which are factors of about 7 and 35 in the equilibrium constants. The electronic reaction energies they imply, 68 and 310 kJ/mol, lie close to the uncorrected values, 67 and 313, rather than the corrected 89 and 351. With tabulated data for the same eight species, about 70% of the silicon is in SiCl2, 8% in SiCl4 and 17% in SiHCl3, and about 40% deposits. Adding SiCl3 with its JANAF formation enthalpy, −390.4 kJ/mol, puts about 10% of the silicon in this radical, against 0.05% in the model, and lowers the SiCl2 share to about 64%; the deposit hardly changes. The worked composition illustrates the method and is not a prediction for the real gas.

The force field matters less, but not negligibly. For SiCl2, MP2 gives symmetric and antisymmetric stretch constants of 304 and 252 N/m in def2-SVP, and 280 and 224 N/m in def2-TZVP, against the model's 240 N/m for both; they are not converged in the basis. The classical partition function of the two stretches goes as the inverse geometric mean of the two constants. It would fall by the factor 240/√(304 × 252) = 0.87 or 240/√(280 × 224) = 0.96, and so would the equilibrium constant for forming SiCl2. SiCl4 acts the other way: its MP2/def2-SVP symmetric-stretch constant is 399 N/m against the model's 300, which alone would raise the constant for SiCl4 + H2 → SiCl2 + 2 HCl by about √(399/300) = 1.15; its other three stretches have not been computed. Raising all force constants together by 10% instead increases the SiCl2 fraction by 6%, because forming SiCl2 reduces the number of vibrations.

Two other effects are of this size or smaller. Classical rotation makes the H2 rotational partition function 2.1% too small relative to the sum over rigid-rotor levels with nuclear-spin weights. Against levels from the measured ground-state rotational and centrifugal constants it is about 7% too small, and that of HCl about 2%. Excluded volume, for a rough molecular diameter of 0.6 nm, gives a correction bP/RT of 0.0024, with b the hard-sphere second virial coefficient; attraction is not included. Anharmonicity has not been estimated. The numerical output lists the remaining species and reactions.

Numbers as computed

```
T = 1400 K; P = 760 Torr; RT = 11.6402 kJ/mol
feed: SiHCl3 = 1 mol; H2 = 20 mol
element amounts Si, H, Cl (mol): 1 41 3
species: E (hartree), ln q, g, mole fraction, pressure (Torr)
H2       -1.154922 15.335 0.0000 9.41248e-01 7.15349e+02
HCl      -460.083179 22.895 0.0000 1.21626e-02 9.24359e+00
SiCl4    -2127.117890 45.892 0.0000 1.21788e-02 9.25589e+00
SiHCl3   -1668.155668 41.484 4.5086 1.03802e-02 7.88896e+00
SiH2Cl2  -1209.191404 36.109 10.4450 2.12199e-03 1.61271e+00
SiH3Cl   -750.228330 29.938 16.9100 2.55700e-04 1.94332e-01
SiH4     -291.269074 22.799 23.4806 2.77226e-05 2.10692e-02
SiCl2    -1207.972902 37.389 8.1709 2.16249e-02 1.64349e+01
lambda/RT for Si, H, Cl: 13.095236 -0.023693 -4.372533
total gas = 21.464159 mol; Gmin/RT = -0.993766 mol
initial G/RT = -0.222620 mol
Newton iterations: 7 ; last largest log steps: 3.7e-02 3.3e-04 2.7e-08 1.8e-14
reaction: standard dG, RT ln Q, total dG (kJ/mol)
1 H2 + 1 SiCl4 -> 1 HCl + 1 SiHCl3: 52.4816, -52.4816, 1.6e-14
2 H2 + 1 SiCl4 -> 2 HCl + 1 SiH2Cl2: 121.5826, -121.5826, 4.6e-15
3 H2 + 1 SiCl4 -> 3 HCl + 1 SiH3Cl: 196.8362, -196.8362, 4.3e-15
4 H2 + 1 SiCl4 -> 4 HCl + 1 SiH4: 273.3196, -273.3196, -4.4e-15
1 H2 + 1 SiCl4 -> 2 HCl + 1 SiCl2: 95.1115, -95.1115, -1.0e-15
mass-action route: largest difference in ln x = 2.9e-14
T (K): mole fractions of SiCl4, SiHCl3, SiCl2, HCl
1000: 1.3498e-02, 2.3250e-02, 3.9211e-04, 2.9727e-04
1200: 1.3745e-02, 1.9336e-02, 6.7409e-03, 2.1240e-03
1400: 1.2179e-02, 1.0380e-02, 2.1625e-02, 1.2163e-02
def2-TZVP shift per H/Cl exchange = -22.59 kJ/mol
def2-TZVP shift of elimination = -7.76 kJ/mol
SiH3Cl additivity error = -0.99 kJ/mol
without basis correction: x of SiCl4, SiHCl3, SiCl2, HCl: 4.073e-03 9.134e-03 2.625e-02 3.154e-02
10% larger force constants: x of SiCl4, SiHCl3, SiCl2, HCl: 1.203e-02 9.497e-03 2.298e-02 1.321e-02
HCl: MP2 stretch k = 551.5 N/m; relaxation = 0.023 kJ/mol
SiH4: MP2 stretch k = 321.5 N/m; relaxation = 0.007 kJ/mol
SiCl2: MP2 stretch k = 304.2 N/m; relaxation = 0.001 kJ/mol
omitted H: predicted x = 3.811e-05; included x = 3.811e-05
omitted SiCl3: predicted x = 2.527e-05; included x = 2.526e-05
classical H2 rotation error = -2.08 %
hard-sphere correction b P/RT = 2.37e-03
rough silane heat = 40 kJ/mol; Debye T = 640 K
solid Si: saturation ratio = 1.24e+01; deposited Si = 25.5 %
without basis correction: saturation ratio = 2.07e+02; deposited Si = 83.2 %
```
